# Counterflow length for a millionfold diffusion barrier in spatial atomic layer deposition: a program that tests the result

```python
"""
Inert counterflow as a diffusion barrier in spatial atomic layer deposition.

Result under test: precursor of density n0 at x = 0 diffuses along +x against
inert gas moving along -x at speed u. With no precursor in the feed and no
losses, the density falls by a factor S over the length L = (D/u) ln S.
D: diffusivity, S: suppression factor, h: gap height, V: substrate speed.
Also tested: leak flux into a perfect sink, the effect of a parabolic flow
profile, and the effect of a substrate moving against the counterflow.
Lengths are in cm, speeds in cm/s, diffusivities in cm2/s.
"""
import numpy as np
from scipy.constants import k as boltzmann, atm, torr
from scipy.linalg import solve_banded
from scipy.optimize import brentq

speed = 10.0
diffusivity = 0.2
suppression = 1.0e6
gap = 0.02
substrate_speed = 5.0
temperature = 450.0
temperature_rise = 50.0
molecule_diameter = 0.37e-9   # m, rough value for a small inert molecule

# Derived formulas
decay_length = diffusivity / speed
log_suppression = np.log(suppression)
length = decay_length * log_suppression


def transport_solution(flow, extent, sink, cells=2000):
    """Finite-volume steady state with unit density at x = 0.

    The far end is a perfect sink, or an inlet carrying no precursor.
    Returns positions, densities and the flux through the last cell face.
    """
    dx = extent / cells
    forward = diffusivity / dx - flow / 2
    backward = diffusivity / dx + flow / 2
    bands = np.zeros((3, cells + 1))
    bands[0, 2:] = backward
    bands[1, 1:-1] = -(forward + backward)
    bands[2, :-2] = forward
    bands[1, 0] = 1.0
    if sink:
        bands[1, -1] = 1.0
        bands[0, -1] = backward
        bands[2, -2] = 0.0
    else:
        bands[1, -1] = -backward
        bands[2, -2] = forward
    source = np.zeros(cells + 1)
    source[0] = 1.0
    density = solve_banded((1, 1), bands, source)
    flux = forward * density[-2] - backward * density[-1]
    return np.linspace(0, extent, cells + 1), density, flux


# Test the required length: find the millionfold point numerically.
positions, density, _ = transport_solution(speed, 0.5, sink=False)
numerical_length = np.interp(log_suppression, -np.log(density), positions)
assert abs(numerical_length / length - 1) < 1e-3

# Second reading: flux into a sink relative to the flux without flow.
sink_peclet = brentq(
    lambda p: np.log(p) - np.log(np.expm1(p)) + log_suppression, 1, 50)
sink_length = decay_length * sink_peclet
_, _, flux_with_flow = transport_solution(speed, sink_length, sink=True)
_, _, flux_without_flow = transport_solution(0.0, sink_length, sink=True)
numerical_flux_ratio = flux_with_flow / flux_without_flow
assert abs(numerical_flux_ratio * suppression - 1) < 2e-3
flux_formula = speed / np.expm1(sink_peclet)
assert abs(flux_with_flow / flux_formula - 1) < 2e-3

# Cross-gap problem: density = exp(-k x) f(y), reflecting walls.
nodes, weights = np.polynomial.legendre.leggauss(60)
height = (nodes + 1) / 2
weights = weights / 2


def lowest_eigenvalue(kappa, peclet, drag, modes=16):
    """Lowest cross-gap eigenvalue; it vanishes at the true decay rate.

    kappa = k h, peclet = u h / D, drag = V / u. Cosine basis.
    """
    order = np.arange(modes)
    basis = np.sqrt(2) * np.cos(np.pi * np.outer(order, height))
    basis[0] = 1.0
    profile = 6 * height * (1 - height) - drag * (1 - height)
    coupling = (basis * (weights * profile)) @ basis.T
    matrix = np.diag((np.pi * order) ** 2 - kappa ** 2)
    matrix = matrix + kappa * peclet * coupling
    return np.linalg.eigvalsh(matrix)[0]


def channel_decay_rate(gap_height, drag):
    """Decay rate k in 1/cm for the full cross-gap flow profile."""
    peclet = speed * gap_height / diffusivity
    guess = peclet * (1 - drag / 2)
    root = brentq(lambda q: lowest_eigenvalue(q, peclet, drag),
                  0.3 * guess, 1.5 * guess, xtol=1e-14)
    return root / gap_height


# Parabolic flow: the narrow-gap law must become accurate as h shrinks.
gap_peclet = speed * gap / diffusivity
for gap_height, tolerance in ((gap, 0.05), (gap / 4, 0.01)):
    excess = speed / diffusivity / channel_decay_rate(gap_height, 0.0) - 1
    predicted = (speed * gap_height / diffusivity) ** 2 / 210
    assert abs(excess / predicted - 1) < tolerance
parabolic_length = log_suppression / channel_decay_rate(gap, 0.0)

# Moving substrate: mean-speed estimate against the full profile.
drag = substrate_speed / speed
net_speed = speed - substrate_speed / 2
drag_estimate = diffusivity * log_suppression / net_speed
drag_length = log_suppression / channel_decay_rate(gap, drag)
assert abs(drag_length / drag_estimate - 1) < 0.02

# The barrier exists just below V = 2u and is lost just above it.
assert lowest_eigenvalue(0.005, gap_peclet, 1.95) > 0
assert lowest_eigenvalue(0.005, gap_peclet, 2.05) < 0
failure_speed = 2 * speed

# Sizes of other effects
slow_suppression = np.exp(0.9 * speed * length / diffusivity)
# At fixed mass flow u grows as T; D is taken to grow as T**1.75.
hot_factor = (1 + temperature_rise / temperature) ** 0.75
mean_free_path = boltzmann * temperature / (
    np.sqrt(2) * np.pi * molecule_diameter ** 2 * atm) * 100

print("INPUTS")
print(f"counterflow speed u = {speed:.1f} cm/s")
print(f"diffusivity D = {diffusivity:.2f} cm2/s")
print(f"suppression factor S = {suppression:.0e} (no unit)")
print(f"gap height h = {gap:.3f} cm")
print(f"substrate speed V = {substrate_speed:.1f} cm/s")
print(f"gas temperature = {temperature:.0f} K")
print(f"gas pressure = {atm / torr:.0f} Torr")
print("MAIN RESULT")
print(f"decay length D/u = {decay_length:.4f} cm")
print(f"ln S = {log_suppression:.4f} (no unit)")
print(f"required length L = {length:.4f} cm")
print(f"required length L = {length * 10:.2f} mm")
print(f"L from numerical transport = {numerical_length:.4f} cm")
print(f"suppression at 0.9 u, same L = {slow_suppression:.2e} (no unit)")
print(f"loss factor at 0.9 u = {suppression / slow_suppression:.2f} (no unit)")
print("SECOND READING: FLUX INTO A SINK")
print(f"required uL/D = {sink_peclet:.3f} (no unit)")
print(f"required length = {sink_length:.4f} cm")
print(f"required length = {sink_length * 10:.2f} mm")
print(f"numerical flux ratio = {numerical_flux_ratio:.3e} (no unit)")
print("NEGLECTED EFFECTS")
print(f"gap Peclet number uh/D = {gap_peclet:.2f} (no unit)")
print(f"L with parabolic flow = {parabolic_length:.4f} cm")
print(f"increase from parabolic flow = {100*(parabolic_length/length-1):.2f} %")
print(f"net mean speed with drag = {net_speed:.2f} cm/s")
print(f"L with drag, mean-speed estimate = {drag_estimate:.4f} cm")
print(f"L with drag, full profile = {drag_length:.4f} cm")
print(f"increase from drag and parabolic flow = {100 * (drag_length / length - 1):.1f} %")
print(f"substrate speed at barrier failure = {failure_speed:.1f} cm/s")
print(f"temperature rise considered = {temperature_rise:.0f} K")
print(f"L after temperature rise = {length * hot_factor:.4f} cm")
print(f"increase from temperature rise = {100 * (hot_factor - 1):.1f} %")
print(f"mean free path = {mean_free_path:.2e} cm")
print(f"mean free path / gap = {mean_free_path / gap:.1e} (no unit)")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS
counterflow speed u = 10.0 cm/s
diffusivity D = 0.20 cm2/s
suppression factor S = 1e+06 (no unit)
gap height h = 0.020 cm
substrate speed V = 5.0 cm/s
gas temperature = 450 K
gas pressure = 760 Torr
MAIN RESULT
decay length D/u = 0.0200 cm
ln S = 13.8155 (no unit)
required length L = 0.2763 cm
required length L = 2.76 mm
L from numerical transport = 0.2763 cm
suppression at 0.9 u, same L = 2.51e+05 (no unit)
loss factor at 0.9 u = 3.98 (no unit)
SECOND READING: FLUX INTO A SINK
required uL/D = 16.627 (no unit)
required length = 0.3325 cm
required length = 3.33 mm
numerical flux ratio = 9.999e-07 (no unit)
NEGLECTED EFFECTS
gap Peclet number uh/D = 1.00 (no unit)
L with parabolic flow = 0.2776 cm
increase from parabolic flow = 0.48 %
net mean speed with drag = 7.50 cm/s
L with drag, mean-speed estimate = 0.3684 cm
L with drag, full profile = 0.3710 cm
increase from drag and parabolic flow = 34.3 %
substrate speed at barrier failure = 20.0 cm/s
temperature rise considered = 50 K
L after temperature rise = 0.2990 cm
increase from temperature rise = 8.2 %
mean free path = 1.01e-05 cm
mean free path / gap = 5.0e-04 (no unit)
ALL CHECKS PASSED
```
